# Spurious Slow-Ion Stopping from a Lorentzian-Broadened Gapped Loss Function: verification in Python

```python
"""Spurious electronic stopping from Lorentzian broadening of a gapped loss function.

Result under test (atomic units): a heavy charge Z at velocity v has stopping
  S = 2 Z^2/(pi v^2) * int dq/q * int_0^{q v} dw w L(q,w),  L = -Im(1/eps).
A sharp pole at w_q, w_q^2 = Omega^2 + beta2 q^2 + q^4/4, gives S = 0 for
v < sqrt(Omega + beta2). Replacing w by w + i eta gives instead, at low v,
  S = Z^2 wp^2 eta v / (3 A (A + beta2)^(3/2)),  A = sqrt(Omega^2 + eta^2).
wp: plasma frequency; eta: half width at half maximum; beta2: dispersion
coefficient; Omega: pole energy at q = 0.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
PROTON = const.physical_constants["proton-electron mass ratio"][0]
KB_EV = const.k / const.e
TO_EV_NM = HARTREE / BOHR_NM

# Rough inputs in the regime of LiF
Z = 1.0
wp_ev, eps_inf, gap_ev, eta_ev, energy_ev = 22.0, 1.9, 14.0, 0.5, 500.0
peak_ev = 25.0
temperature = 300.0

wp = wp_ev / HARTREE
eta0 = eta_ev / HARTREE
gap = gap_ev / HARTREE
Omega = wp / math.sqrt(1 - 1 / eps_inf)
density = wp**2 / (4 * math.pi)
k_fermi = (3 * math.pi**2 * density) ** (1 / 3)
beta2 = 0.6 * k_fermi**2
v_th = math.sqrt(Omega + beta2)
v_ion = math.sqrt(2 * energy_ev / HARTREE / PROTON)


def pole(q, omega0=Omega):
    return math.sqrt(omega0**2 + beta2 * q**2 + q**4 / 4)


def loss_retarded(w, wq, eta):
    return -(wp**2 / ((w + 1j * eta) ** 2 - wq**2)).imag


def loss_one_sided(w, wq, eta):
    return wp**2 / (2 * wq) * eta / ((w - wq) ** 2 + eta**2)


def loss_gaussian(w, wq, eta):
    s = eta / math.sqrt(2 * math.log(2))
    pair = math.exp(-((w - wq) / s) ** 2 / 2) - math.exp(-((w + wq) / s) ** 2 / 2)
    return math.pi * wp**2 / (2 * wq) * pair / (s * math.sqrt(2 * math.pi))


def stopping(v, eta, loss=loss_retarded, omega0=Omega, nodes=300):
    """Double quadrature of the defining integral, outer variable ln q."""
    x, weight = np.polynomial.legendre.leggauss(nodes)
    total = 0.0
    for xi, wi in zip(x, weight):
        q = math.exp(-1.0 + 7.0 * float(xi))
        wq, top = pole(q, omega0), q * v
        inside = [wq] if wq < top else None
        value = quad(lambda w: w * loss(w, wq, eta), 0, top, points=inside,
                     limit=200, epsabs=0, epsrel=1e-7)[0]
        total += 7.0 * float(wi) * value
    return 2 * Z**2 / (math.pi * v**2) * total


def linear_law(v, eta, omega0=Omega):
    a = math.sqrt(omega0**2 + eta**2)
    return Z**2 * wp**2 * eta * v / (3 * a * (a + beta2) ** 1.5)


def sharp_stopping(v):
    c = (v**2 - beta2) / Omega
    return Z**2 * wp**2 / v**2 * math.acosh(c) if c > 1 else 0.0


def nuclear_stopping(energy, z2, m2, atoms):
    """ZBL universal nuclear stopping, atomic units, for a proton."""
    m1 = 1.008
    a = 0.8854 / (1 + z2**0.23)
    e = a * m2 * energy / (z2 * (m1 + m2))
    s = math.log(1 + 1.1383 * e) / (
        2 * (e + 0.01321 * e**0.21226 + 0.19593 * math.sqrt(e)))
    return atoms * 4 * math.pi * a * z2 * m1 / (m1 + m2) * s


# Threshold of the sharp model by direct minimization
best = minimize_scalar(lambda q: pole(q) / q, bounds=(0.05, 20), method="bounded",
                       options={"xatol": 1e-9})
assert abs(best.fun / v_th - 1) < 1e-8
assert abs(best.x**2 / (2 * Omega) - 1) < 1e-4

# Retarded shift equals Lorentzian broadening of the odd pair of delta functions
for w in (0.01, 0.5, 1.3, 4.0):
    wq = pole(0.8)
    pair = loss_one_sided(w, wq, eta0) - loss_one_sided(-w, wq, eta0)
    assert abs(loss_retarded(w, wq, eta0) / pair - 1) < 1e-9

# The broadened function keeps the f-sum
wq = pole(0.8)
fsum = quad(lambda w: w * loss_retarded(w, wq, eta0), 0, 2 * wq, points=[wq],
            limit=200)[0]
fsum += quad(lambda w: w * loss_retarded(w, wq, eta0), 2 * wq, np.inf)[0]
fsum_ratio = fsum / (math.pi * wp**2 / 2)
assert abs(fsum_ratio - 1) < 1e-6

# Low-velocity law: value, power of v, next-order coefficient
v_low = 0.01 * v_th
s_low = stopping(v_low, eta0)
low_ratio = s_low / linear_law(v_low, eta0)
power = math.log(stopping(2 * v_low, eta0) / s_low) / math.log(2)
assert abs(low_ratio - 1) < 3e-4
assert abs(power - 1) < 1e-3
v_mid = 0.1 * v_th
v_a2 = math.sqrt(Omega**2 + eta0**2) + beta2
next_coeff = (stopping(v_mid, eta0) / linear_law(v_mid, eta0) - 1) * v_a2 / v_mid**2
assert abs(next_coeff - 0.9) < 0.02
# A broad line, where eta^2 matters in the closed form
eta_wide = 0.5 * Omega
assert abs(stopping(v_low, eta_wide) / linear_law(v_low, eta_wide) - 1) < 1e-3

# One-sided Lorentzian put into the half-range formula: constant as v goes to zero.
# The constant is an artifact of doubling the half range for a line that is not odd.
# Over the full range -q v to q v this line gives half the retarded law, linear in v.
constant = Z**2 * wp**2 * eta0 / (2 * math.pi * Omega * (Omega + beta2))
s_one = stopping(0.002 * v_th, eta0, loss_one_sided)
assert abs(s_one / constant - 1) < 5e-3

# Above threshold the eta -> 0 limit recovers the sharp model.
# The outer grid does not resolve the step at the upper wave-number limit, which
# leaves the broadened and extrapolated values about 0.1% low.
v_high = 2 * v_th
s_high_1 = stopping(v_high, 2 * eta0, nodes=900)
s_high_2 = stopping(v_high, eta0, nodes=900)
s_high_limit = 2 * s_high_2 - s_high_1
assert abs(s_high_limit / sharp_stopping(v_high) - 1) < 5e-3

# Example and cures
s_ion = stopping(v_ion, eta0)
s_half = stopping(v_ion, eta0 / 2)
residual = (2 * s_half - s_ion) / s_ion
assert v_ion < v_th and sharp_stopping(v_ion) == 0.0
assert abs(residual) < 1e-3
eta_big = 10 * eta0
gauss_ratio = stopping(v_ion, eta_big, loss_gaussian) / stopping(v_ion, eta_big)
assert 0 <= gauss_ratio < 1e-6

# Sizes of neglected effects, and the trend of the formula with pole energy.
# With wp fixed, the pole at the gap lies below wp and gives a negative static
# dielectric constant, so s_gap does not describe an insulator.
s_peak = stopping(v_ion, eta0, omega0=peak_ev / HARTREE)
s_gap = stopping(v_ion, eta0, omega0=gap)
v_pair = gap / (2 * k_fermi)
formula_units = density / 6  # six F 2p electrons per formula unit
s_nuc = (nuclear_stopping(energy_ev / HARTREE, 3, 6.94, formula_units)
         + nuclear_stopping(energy_ev / HARTREE, 9, 19.0, formula_units))
log_thermal = -gap_ev / (2 * KB_EV * temperature) / math.log(10)


def kev(v):
    return 0.5 * PROTON * v**2 * HARTREE / 1000


print(f"input plasma energy: {wp_ev:.1f} eV")
print(f"input high-frequency dielectric constant: {eps_inf:.1f}")
print(f"input band gap: {gap_ev:.1f} eV")
print(f"input half width eta: {eta_ev:.2f} eV")
print(f"input proton energy: {energy_ev:.0f} eV")
print(f"plasma frequency: {wp:.5f} a.u.")
print(f"half width eta: {eta0:.6f} a.u.")
print(f"pole energy Omega: {Omega * HARTREE:.2f} eV")
print(f"pole energy Omega: {Omega:.5f} a.u.")
print(f"valence density: {density / (BOHR_NM * 1e-7)**3:.3e} cm^-3")
print(f"Fermi wave number: {k_fermi:.4f} a.u.")
print(f"dispersion coefficient beta^2: {beta2:.4f} a.u.")
print(f"threshold velocity: {v_th:.4f} a.u.")
print(f"proton energy at threshold: {kev(v_th):.1f} keV")
print(f"proton velocity in example: {v_ion:.4f} a.u.")
print(f"example velocity / threshold: {v_ion / v_th:.4f}")
print(f"1 a.u. of stopping: {TO_EV_NM:.2f} eV/nm")
print(f"sharp-model stopping in example: {sharp_stopping(v_ion):.1f} eV/nm")
print(f"spurious stopping, quadrature: {s_ion * TO_EV_NM:.5f} eV/nm")
print(f"spurious stopping, linear law: {linear_law(v_ion, eta0) * TO_EV_NM:.5f} eV/nm")
print(f"linear-law slope S/v: {linear_law(1.0, eta0):.4e} a.u.")
for fraction in (0.05, 0.2, 0.4):
    v = fraction * v_th
    print(f"S at {fraction:.2f} v_th, quadrature: {stopping(v, eta0) * TO_EV_NM:.5f} eV/nm")
    print(f"S at {fraction:.2f} v_th, linear law: {linear_law(v, eta0) * TO_EV_NM:.5f} eV/nm")
for width in (0.1, 0.25, 1.0):
    s = stopping(v_ion, width / HARTREE) * TO_EV_NM
    print(f"example S with eta = {width:.2f} eV: {s:.5f} eV/nm")
print(f"f-sum, broadened / exact: {fsum_ratio:.8f}")
print(f"quadrature / linear law at 0.01 v_th: {low_ratio:.6f}")
print(f"power of v near 0.01 v_th: {power:.5f}")
print(f"next-order coefficient at 0.1 v_th: {next_coeff:.4f}")
print(f"one-sided line in half-range formula, S at 0.002 v_th: {s_one * TO_EV_NM:.4f} eV/nm")
print(f"one-sided line in half-range formula, zero-velocity limit: {constant * TO_EV_NM:.4f} eV/nm")
print(f"sharp S at 2 v_th: {sharp_stopping(v_high) * TO_EV_NM:.2f} eV/nm")
print(f"broadened S at 2 v_th, outer grid not converged: {s_high_2 * TO_EV_NM:.2f} eV/nm")
print(f"extrapolated S at 2 v_th, outer grid not converged: {s_high_limit * TO_EV_NM:.2f} eV/nm")
print(f"(2 S(eta/2) - S(eta)) / S(eta) in example: {residual:.2e}")
print(f"Gaussian / Lorentzian S, half width {eta_big * HARTREE:.1f} eV: {gauss_ratio:.2e}")
print(f"spurious S with pole at {peak_ev:.0f} eV: {s_peak * TO_EV_NM:.4f} eV/nm")
print(f"spurious S with pole at the gap: {s_gap * TO_EV_NM:.4f} eV/nm")
print(f"pair threshold scale Eg/(2 kF): {v_pair:.4f} a.u.")
print(f"proton energy at pair scale: {kev(v_pair):.2f} keV")
print(f"nonlinearity parameter Z/v: {Z / v_ion:.2f}")
print(f"ZBL nuclear stopping: {s_nuc * TO_EV_NM:.2f} eV/nm")
print(f"spurious / nuclear stopping: {s_ion / s_nuc:.4f}")
print(f"log10 exp(-Eg/2kT) at {temperature:.0f} K: {log_thermal:.1f}")
print("every check passed")
```

Running it gives:

```
input plasma energy: 22.0 eV
input high-frequency dielectric constant: 1.9
input band gap: 14.0 eV
input half width eta: 0.50 eV
input proton energy: 500 eV
plasma frequency: 0.80849 a.u.
half width eta: 0.018375 a.u.
pole energy Omega: 31.97 eV
pole energy Omega: 1.17470 a.u.
valence density: 3.510e+23 cm^-3
Fermi wave number: 1.1548 a.u.
dispersion coefficient beta^2: 0.8002 a.u.
threshold velocity: 1.4053 a.u.
proton energy at threshold: 49.3 keV
proton velocity in example: 0.1415 a.u.
example velocity / threshold: 0.1007
1 a.u. of stopping: 514.22 eV/nm
sharp-model stopping in example: 0.0 eV/nm
spurious stopping, quadrature: 0.09014 eV/nm
spurious stopping, linear law: 0.08931 eV/nm
linear-law slope S/v: 1.2277e-03 a.u.
S at 0.05 v_th, quadrature: 0.04446 eV/nm
S at 0.05 v_th, linear law: 0.04436 eV/nm
S at 0.20 v_th, quadrature: 0.18406 eV/nm
S at 0.20 v_th, linear law: 0.17744 eV/nm
S at 0.40 v_th, quadrature: 0.41451 eV/nm
S at 0.40 v_th, linear law: 0.35488 eV/nm
example S with eta = 0.10 eV: 0.01803 eV/nm
example S with eta = 0.25 eV: 0.04508 eV/nm
example S with eta = 1.00 eV: 0.18015 eV/nm
f-sum, broadened / exact: 1.00000000
quadrature / linear law at 0.01 v_th: 1.000090
power of v near 0.01 v_th: 1.00039
next-order coefficient at 0.1 v_th: 0.9079
one-sided line in half-range formula, S at 0.002 v_th: 0.4245 eV/nm
one-sided line in half-range formula, zero-velocity limit: 0.4237 eV/nm
sharp S at 2 v_th: 105.74 eV/nm
broadened S at 2 v_th, outer grid not converged: 104.58 eV/nm
extrapolated S at 2 v_th, outer grid not converged: 105.58 eV/nm
(2 S(eta/2) - S(eta)) / S(eta) in example: 1.76e-04
Gaussian / Lorentzian S, half width 5.0 eV: 1.78e-11
spurious S with pole at 25 eV: 0.1421 eV/nm
spurious S with pole at the gap: 0.3804 eV/nm
pair threshold scale Eg/(2 kF): 0.2228 a.u.
proton energy at pair scale: 1.24 keV
nonlinearity parameter Z/v: 7.07
ZBL nuclear stopping: 4.97 eV/nm
spurious / nuclear stopping: 0.0181
log10 exp(-Eg/2kT) at 300 K: -117.6
every check passed
```
